Number Fluctuations of Interface Dipoles in a Small Gate

**Problem**

A square gate of side 20 nm lies on a stack of SiO2 and HfO2 with a lanthanum cap. Dipoles at the interface between the two oxides produce a potential step. On average 400 dipoles lie under the gate, and the mean step is 0.4 V. The dipoles have identical, frozen moments p along the normal, all of the same sign. They are placed independently, so that their number N follows a Poisson distribution. Treat the oxides as one medium of permittivity ε = ε0 εr with εr = 6, and count the step V as positive.

(a) Show that each dipole adds p/(εA) to the step averaged over the gate area A, when the gate edges are ignored. Find p.

(b) Derive the mean and variance of N from the Poisson distribution.

(c) Show that the area-averaged step has a standard deviation of 20 mV. What happens if the gate area is made four times larger at the same dipole density?

(d) How does the result change if the moments are unequal, if the dipoles arrive in pairs, if the number of sites is finite, or if the dipoles depolarize one another?

(e) Estimate the effects of the gate edges and of thermal tilting, and the consequences for the oxide field and the tunnelling current.

**Solution**

**(a) The step from one dipole**

Put the dipole at the origin with its moment along +z. At lateral distance ρ and height z its potential is

φ = p z / [4πε (ρ² + z²)^(3/2)].

Integrate this over the plane z = h > 0, using rings of area 2πρ dρ:

∫ φ dA = (p h/2ε) ∫₀^∞ ρ dρ / (ρ² + h²)^(3/2)
= (p h/2ε) [−1/√(ρ² + h²)]₀^∞
= (p h/2ε)(1/h) = p/(2ε).

The height has cancelled. Below the dipole z changes sign, and the integral is −p/(2ε). The difference between the two sides is therefore p/ε. If all of it is assigned to the gate, division by A gives the contribution of one dipole to the averaged step:

v = p/(εA).

This does not depend on the lateral position of the dipole. That statement refers to the integral over an unlimited plane. Part of the potential falls outside a finite gate, and in an open medium the tail is slow: even for a dipole at the centre of the 20 nm gate, only 91 % of the plane integral lies inside the gate outline at h = 1 nm and 82 % at h = 2 nm. Conducting planes nearby cut off this tail; part (e) deals with that.

Potentials add, so V = N v and the mean is V̄ = N̄ v, where N̄ is the mean number. Hence

v = V̄/N̄ = 0.4 V / 400 = 1 mV,

p = εAv = ε0 × 6 × 400 nm² × 0.001 V = 0.133 e nm.

The moment is that of one elementary charge displaced by 0.133 nm, somewhat less than the length of a Si–O bond (about 0.16 nm). It scales with the chosen εr, whereas v does not.

**(b) The Poisson distribution**

The probability of finding N dipoles is

P(N) = e^(−N̄) N̄^N / N!.

In the mean, the term N = 0 vanishes, and N/N! = 1/(N−1)! for the others:

⟨N⟩ = e^(−N̄) N̄ Σ_{N≥1} N̄^(N−1)/(N−1)! = e^(−N̄) N̄ e^(N̄) = N̄.

In the same way N(N−1)/N! = 1/(N−2)! for N ≥ 2, so

⟨N(N−1)⟩ = e^(−N̄) N̄² Σ_{N≥2} N̄^(N−2)/(N−2)! = N̄².

Since N² = N(N−1) + N, the variance is

Var N = ⟨N²⟩ − ⟨N⟩² = N̄² + N̄ − N̄² = N̄.

The standard deviation of the number is √400 = 20.

**(c) The standard deviation of the step**

Because V = N v with a fixed v, its standard deviation is v times that of N:

σ_V = v √N̄ = (V̄/N̄) √N̄ = V̄/√N̄.

With the given numbers,

σ_V = 0.4 V / 20 = 0.020 V = 20 mV,

which is 5 % of the mean step. The moment, the permittivity and the area have dropped out, because V̄ and N̄ already fix the step per dipole.

This is the spread between nominally identical gates. It is neither a fluctuation in time nor the variation of the potential from point to point inside one gate. The Poisson probability that V lies from 0.38 V to 0.42 V, both end values included, is 0.695, so about three gates in ten fall outside this range.

At fixed dipole density N̄ is proportional to A, while V̄ = N̄p/(εA) does not change. Hence σ_V is proportional to 1/√A, and a gate of four times the area has

σ_V = 0.4 V / √1600 = 10 mV.

Both values were tested by throwing dipoles at random positions on a large area and counting them gate by gate. The standard deviations found were 20.03 mV for 12,000 small gates and 10.11 mV for 3,000 large ones. The relative sampling error of a standard deviation from n gates is about 1/√(2n), here 0.65 % and 1.3 %, so both agree with the formula.

**(d) Relaxing the assumptions one at a time**

The mean step is held at 0.4 V and the mean number of dipoles at 400 in every case.

*Unequal moments.* Let the steps of single dipoles be independent, with mean v and standard deviation cv. For a given N, their sum has mean Nv and variance Nc²v², so its mean square is Nc²v² + N²v². Now average over N, with ⟨N²⟩ = N̄ + N̄², and subtract the squared mean:

Var V = N̄c²v² + (N̄ + N̄²)v² − N̄²v² = N̄v²(1 + c²).

Thus σ_V = V̄ √[(1 + c²)/N̄]. A relative spread c = 0.3 gives 20 mV × √1.09 = 20.9 mV. A spread well below the mean moment (c² ≪ 1) matters little, since c enters as a square beside 1; for c = 1 the deviation would grow by a factor √2.

*Pairs.* If dipoles arrive two at a time, the number of pairs is Poisson distributed with mean 200, and each pair contributes 2 mV:

σ_V = 2 mV × √200 = 28.3 mV.

Clustering leaves fewer independent events, and the spread grows.

*Finite number of sites.* Suppose that there are M sites, each filled independently with probability θ and holding at most one dipole. The occupation of a site is 0 or 1, so its mean square equals its mean θ, and its variance is θ − θ². The M variances add:

Var N = Mθ(1 − θ) = N̄(1 − θ).

For a grid of 52 × 52 = 2704 sites, θ = 400/2704 = 0.148 and

σ_V = 20 mV × √(1 − 0.148) = 18.5 mV.

The Poisson law is the limit θ → 0. In the opposite limit, θ → 1, every site is filled and the number no longer fluctuates.

*Depolarization.* At distance r in the plane of the layer, a normal dipole produces a field opposed to its own moment, of magnitude p/(4πε0 r³) if screening by the oxide is left out. A neighbour of polarizability volume α then loses a moment αp/r³. In mean field, with each site filled with probability θ, the moment p follows from its isolated value p0 as

p = p0 − αθS p, so p = p0/(1 + x) with x = αθS,

where S is the sum of 1/r³ over the other sites. For α = 0.002 nm³, a rough value, and S = 159 nm⁻³ on this grid continued without limit (the truncated sum in the numerical output is 158), x = 0.002 × 0.148 × 159 = 0.047.

Since x is proportional to N, the step is no longer linear in N: V is proportional to N/(1 + x). Its logarithmic slope is

d ln V/d ln N = 1 − x/(1 + x) = 1/(1 + x) = 0.955.

To leading order in the small relative fluctuation of N, the relative spread of V is that of N times this slope. With a Poisson count, σ_V = 20 mV × 0.955 = 19.1 mV. The mean-field slope was tested by solving the coupled equations for the individual moments in 300 random occupations of the grid, repeated periodically; a fit of ln V against ln N gave 0.955 as well. For a gate embedded in a larger layer, the neighbours outside the gate do not follow N, and the slope is slightly larger, about 0.96. On the grid itself the count is binomial and not Poisson, and the two effects together give 18.46 mV × 0.955 = 17.6 mV. Screening of the field between the dipoles, taken alone, would weaken the effect.

A different failure occurs if some dipoles point the other way. For independent Poisson numbers N₊ and N₋ of the two orientations, V = v(N₊ − N₋). The means subtract but the variances add, so the relative spread exceeds the value found for a single sign and the same total number.

**(e) Edges, temperature, field and tunnelling**

*Edges.* Let the dipole layer continue beyond the gate at the same density n = N̄/A, and let a dipole at a given lateral position contribute wv, with w near 1 well inside the gate and near 0 far outside. Divide the layer into small cells dA. Their numbers are independent, each with variance n dA, so

Var V = n v² ∫ w² dA = N̄ v² (1/A) ∫ w² dA.

The earlier σ_V is multiplied by √(∫ w² dA / A). The weight was computed for two unlimited metallic planes 3 nm apart, standing for channel and gate metal, with the dipoles 1 nm above the channel. The metal thus continues beyond the gate, and only the area in which charge is collected ends at the gate edge. It measures the charge induced in the channel area under the gate, relative to that for a very wide gate. Image charges and a Fourier solution both give a factor of about 1.01, hence 20.2 mV. The factor depends on the height of the dipoles: in the same model it is 1.15 at 0.5 nm and 0.92 at 2 nm. The change in the field caused by a gate metal that ends at the edge is not included. The factor also depends on the model. With εr = 3.9 below the dipoles and 20 above them it is 0.98 at 1 nm. A channel near threshold is depleted and does not act as a metal: if it is replaced by an unlimited dielectric (εr = 11.7, no source or drain) and the surface potential is averaged under the gate, the factor falls to about 0.6. The value 20.2 mV is therefore not a prediction for the threshold spread of a device.

For a single permittivity and metallic planes, the factor at 1 nm is slightly above 1, although one might expect edges to smooth the fluctuation. Between unlimited planes a uniform layer must give the full step everywhere, which requires ∫ w dA = A. If w stayed between 0 and 1, then w² ≤ w, and the factor could not exceed 1. The weight must therefore leave that range somewhere: the planes do more than blur the gate outline. Across a straight edge, w at 1 nm runs from −0.08 to 1.08.

*Thermal tilting.* Let a tilt by the angle ϑ cost the energy K(1 − cos ϑ). With y = 1 − cos ϑ, the solid angle is proportional to dy, and the Boltzmann distribution is proportional to exp(−Ky/kT) dy. For K ≫ kT this is an exponential distribution with standard deviation kT/K. At 400 K, kT = 34.5 meV. A rough stiffness K = 5 eV gives kT/K = 0.0069. Averaged over 400 independently tilting dipoles, the step fluctuates in time by

0.4 V × 0.0069 / 20 = 0.14 mV,

which is negligible beside the 20 mV between gates.

*Field and tunnelling.* If a 20 mV change of the step is taken up across the 3 nm stack, with all other potential drops held fixed, the mean field changes by 0.020 V / 3 nm = 0.067 MV/cm. In the SiO2 itself the change is larger, because its permittivity is lower: about 0.14 MV/cm for 1 nm of SiO2 (εr = 3.9) under 2 nm of HfO2 (εr = 20). Breakdown fields of thin SiO2, about 10 MV/cm or more, are some seventy times larger than this change. The margin to breakdown, however, is set by the total field: under the same assumptions the mean step of 0.4 V alone accounts for 2.9 MV/cm in the SiO2. For tunnelling through a rectangular barrier of height Φ and thickness d, the leading exponential factor is

exp[−2d √(2mΦ)/ħ].

With d = 1 nm, Φ = 3 eV and half the free-electron mass, raising Φ by 20 meV lowers this factor by 4.1 %. That would require the whole barrier to rise by the full change of the step. If the potentials at both ends of the stack are held fixed, as in the field estimate, the SiO2 barrier is only tilted: it shifts by 14 meV at the interface with HfO2 and not at all at the channel. The tunnelling factor of the SiO2 layer then changes by about 1.5 %. The change for the whole stack is different, because the HfO2 barrier shifts the opposite way, by up to 6 meV at the interface, and this works against the change in the SiO2.

**Comparison with a real stack**

Lanthanum in HfO2/SiO2 stacks shifts the threshold voltage by some tenths of a volt, so 0.4 V is a large but reasonable value. The density of 10¹⁴ dipoles per cm², the moment and the oxide thicknesses are rough, and a single permittivity for two unlike oxides is a simplification. Independent placement is also an assumption, and the result depends on it. Within the cases treated here, exclusion from occupied sites lowers the spread to 18.5 mV, whereas pairing raises it to 28.3 mV. These corrections were found separately and should not simply be added. A measured threshold spread also contains other sources, such as random dopants and grains in the gate metal. The formula for σ_V describes the dipole part alone, and it assumes that the channel responds to the area average of the step. The numerical output lists most of the values behind these estimates.

Table of computed values

```
Mean number of dipoles under the gate: 400
Mean step: 0.400 V
Gate side: 20.0 nm
Gate area: 400 nm^2
Dipole density: 1.00e+14 cm^-2
Effective relative permittivity: 6.0
Moment of one dipole: 0.1326 e nm
Step from one dipole: 1.000 mV
Standard deviation of the number: 20.00
Standard deviation of the step, formula: 20.000 mV
Same, explicit Poisson sum: 20.000 mV
Same, dipoles thrown at random: 20.03 mV
Relative standard deviation: 5.00 %
Probability within one standard deviation: 0.695
Four times the area, formula: 10.00 mV
Four times the area, thrown: 10.11 mV
Neglected effects, each taken alone:
Assumed relative spread of moments: 0.30
Step deviation, unequal moments: 20.88 mV
Step deviation, dipoles in pairs: 28.28 mV
Number of sites under the gate: 2704
Site coverage: 0.1479
Step deviation, finite sites: 18.46 mV
Polarizability volume: 0.0020 nm^3
Site spacing: 0.3846 nm
Lattice sum of 1/r^3: 158.2 nm^-3
Depolarization parameter x: 0.0468
Slope dlnV/dlnN, formula: 0.9553
Slope dlnV/dlnN, coupled dipoles: 0.9549
Step deviation, depolarization: 19.11 mV
Channel-to-metal distance: 3.0 nm
Dipole height above channel: 1.0 nm
Edge factor, image charges: 1.0082
Edge factor, Fourier solution: 1.0085
Step deviation, gate edges: 20.16 mV
Temperature of use: 400 K
Thermal energy: 34.47 meV
Tilt stiffness: 5.0 eV
Spread of cos(tilt): 0.00689
Extra step deviation from tilting: 0.138 mV
Tunnel barrier height: 3.0 eV
Tunnel mass ratio: 0.50
Tunnel barrier thickness: 1.0 nm
Leakage drop, barrier up by one deviation: 4.09 %
Oxide field shift for one deviation: 0.067 MV/cm
```
